# Resistivity from an Einstein mode and the superlinear curve of ReO3

## The problem

ReO3 is a cubic metal whose resistivity bends upward with temperature over a range where scattering by acoustic phonons alone would give a nearly straight line. Its cell holds four atoms and supplies one conduction electron. Of the twelve phonon branches nine are optical, and the light oxygen atoms make some of these stiff. In this question one Einstein mode stands for all the optical branches.

**Conventions.** The algebra uses atomic units with $k_B=1$, so the temperature $T$ and the mode energy $\theta$ are both energies, and $\beta=1/T$. The electrons, of density $n$ and mass $m$, fill an isotropic parabolic band up to $k_F$. Energies $\varepsilon$ are measured from the chemical potential, and $T$ and $\theta$ are much smaller than the Fermi energy. The density of states per spin and volume is $N=mk_F/2\pi^2$, and $n=k_F^3/3\pi^2$. The phonons stay in equilibrium, with occupation $n_B=1/(e^{\theta/T}-1)$. Impurity scattering and electron–electron scattering are left out.

In a volume $V$ the squared matrix element for $\mathbf k\to\mathbf k'$ is $|g|^2/V$. With $\vartheta$ the angle between $\mathbf k$ and $\mathbf k'$, and the average taken over the Fermi sphere, define

$$\gamma=N\langle|g|^2(1-\cos\vartheta)\rangle,\qquad \lambda_E=\frac{2\gamma}{\theta}.$$

Parts (a) to (e) use the uniform-drift approximation: the current-carrying distribution is a Fermi function displaced as a whole, $f_{\mathbf k}=f_0(\varepsilon_k-\mathbf k\cdot\mathbf u)$ to first order in the drift velocity $\mathbf u$. Part (f) examines this approximation.

## (a) Force balance

**Question.** Relate the resistivity to the rate $1/\tau$ at which the drifting electrons lose momentum. Then express $1/\tau$ for the Einstein mode as an integral over energy.

**Answer.** The momentum density is $nm\mathbf u$, and $nm\mathbf u/\tau$ is lost to the phonons per unit time. In a steady state the field supplies it. The electron charge is $-1$, so

$$-n\mathbf E=\frac{nm\mathbf u}{\tau},\qquad \mathbf j=-n\mathbf u=\frac{n\tau}{m}\mathbf E,\qquad \rho=\frac{m}{n\tau}.$$

Consider the transition $\mathbf k\to\mathbf k'$ with absorption of one phonon, $\varepsilon'=\varepsilon+\theta$. Its reverse is emission. The net rate is proportional to

$$R=f(1-f')n_B-f'(1-f)(n_B+1)=(1-f)(1-f')\left[\frac{f}{1-f}n_B-\frac{f'}{1-f'}(n_B+1)\right].$$

For the displaced Fermi function,

$$\frac{f}{1-f}=e^{-\beta(\varepsilon-\mathbf k\cdot\mathbf u)}\approx e^{-\beta\varepsilon}(1+\beta\,\mathbf k\cdot\mathbf u).$$

At $\mathbf u=0$ the bracket vanishes, because $e^{-\beta(\varepsilon+\theta)}(n_B+1)=e^{-\beta\varepsilon}n_B$. This is detailed balance. To first order, therefore,

$$R=\beta f_0(\varepsilon)[1-f_0(\varepsilon+\theta)]\,n_B\,(\mathbf k-\mathbf k')\cdot\mathbf u .$$

Each such event gives the electrons momentum $\mathbf q=\mathbf k'-\mathbf k$. The golden rule contributes $2\pi$, the spin sum 2, and the sums over $\mathbf k$ and $\mathbf k'$ contribute $N^2$ per unit volume. The momentum lost along $\hat{\mathbf u}$ is minus the momentum gained, and $R$ contains $-\mathbf q\cdot\mathbf u$, so the two signs cancel:

$$\frac{nmu}{\tau}=4\pi N^2\beta n_B\,\langle|g|^2(\mathbf q\cdot\hat{\mathbf u})^2\rangle\,u\int d\varepsilon\,f_0(\varepsilon)[1-f_0(\varepsilon+\theta)].$$

Every pair is counted once, since emission is already included as the reverse process. By isotropy $(\mathbf q\cdot\hat{\mathbf u})^2$ averages to $q^2/3$. Both states lie close to the Fermi sphere, so $q^2=2k_F^2(1-\cos\vartheta)$. Hence

$$N^2\langle|g|^2(\mathbf q\cdot\hat{\mathbf u})^2\rangle=\gamma\,\frac{2Nk_F^2}{3}=\gamma\,\frac{mk_F^3}{3\pi^2}=\gamma\,nm,$$

and the factor $nmu$ cancels:

$$\frac1\tau=4\pi\gamma\beta n_B\int d\varepsilon\,f_0(\varepsilon)[1-f_0(\varepsilon+\theta)].$$

## (b) The temperature law

**Question.** Evaluate the integral and write $\rho_E(T)$ in terms of a hyperbolic function.

**Answer.** Write $f=f_0(\varepsilon)$ and $f_+=f_0(\varepsilon+\theta)$. Since $f_+(1-f)=e^{-\beta\theta}f(1-f_+)$,

$$f-f_+=f(1-f_+)-f_+(1-f)=f(1-f_+)(1-e^{-\beta\theta}).$$

The factor $1/(1-e^{-\beta\theta})$ equals $n_B+1$. The integral of $f-f_+$ is the area between two identical steps displaced by $\theta$, which is $\theta$. Thus

$$\int d\varepsilon\,f(1-f_+)=\theta(n_B+1),\qquad \frac1\tau=4\pi\gamma\frac{\theta}{T}\,n_B(n_B+1).$$

Moreover

$$n_B(n_B+1)=\frac{e^{\theta/T}}{(e^{\theta/T}-1)^2}=\frac{1}{(e^{\theta/2T}-e^{-\theta/2T})^2}=\frac{1}{4\sinh^2(\theta/2T)}.$$

With $\gamma=\lambda_E\theta/2$ the result is

$$\boxed{\rho_E=\frac mn\,\frac{\pi\lambda_E\theta}{2}\,\frac{\theta/T}{\sinh^2(\theta/2T)}}$$

The factor $n_B$ counts phonons available for absorption. The factor $\theta(n_B+1)/T$ comes from the Pauli principle and from the thermal width of the displaced distribution.

## (c) Limits and curvature

**Question.** Find the low- and high-temperature limits. Does $\rho_E$ grow faster than $T$? Does it curve upward at all temperatures?

**Answer.** Let $x=\theta/2T$. Then

$$\frac1\tau=2\pi\lambda_ET\,\frac{x^2}{\sinh^2x}.$$

At high temperature $x^2/\sinh^2x\approx1-x^2/3$. At low temperature $\sinh^2x\approx e^{2x}/4$. Hence

$$\frac1\tau\approx2\pi\lambda_ET\left(1-\frac{\theta^2}{12T^2}\right)\ (T\gg\theta),\qquad \frac1\tau\approx2\pi\lambda_E\frac{\theta^2}{T}e^{-\theta/T}\ (T\ll\theta).$$

The mode is frozen out at low temperature and contributes a linear term once it is classically excited.

For the growth relative to $T$, take the logarithm of $1/\tau\propto x/\sinh^2x$ and use $d\ln x/d\ln T=-1$:

$$\frac{d\ln\rho_E}{d\ln T}=2x\coth x-1>1,$$

because $\tanh x<x$ for $x>0$. So $\rho_E/T$ rises at every finite temperature.

Upward curvature is a stronger demand, since it requires a rising slope. Multiplying the exponent by $1/(\tau T)$ gives

$$\frac{d}{dT}\frac1\tau=2\pi\lambda_E\,s(x),\qquad s(x)=\frac{x^2(2x\coth x-1)}{\sinh^2x}.$$

For small $x$, $s\approx(1-x^2/3)(1+2x^2/3)\approx1+x^2/3$. The slope thus approaches its high-temperature value from above, and it must pass through a maximum on the way up from zero. Setting $d\ln s/dx=0$, with $c=\coth x$, gives

$$\frac2x+\frac{2c-2x/\sinh^2x}{2xc-1}-2c=0.$$

Multiply by $x(2xc-1)/2$ and use $1/\sinh^2x=c^2-1$:

$$(2xc-1)+xc-x^2(c^2-1)-2x^2c^2+xc=0,$$

$$4x\coth x-1+x^2-3x^2\coth^2x=0.$$

The numerical root is $x=1.17$, or $T=0.43\,\theta$. There the upward curvature of the Einstein term gives way to a weak downward curvature, although $\rho_E/T$ continues to rise.

## (d) The acoustic term

**Question.** Treat the acoustic phonons, with $\omega\propto q$ up to $\theta_D$, as a set of Einstein modes. Find their scattering rate and the behaviour of its slope at high temperature.

**Answer.** The quantity $\gamma$ is now spread over frequency. On the Fermi sphere $q^2=2k_F^2(1-\cos\vartheta)$, so a uniform distribution in $\cos\vartheta$ gives a weight $q\,dq$. For deformation coupling $|g|^2\propto q^2/\omega\propto q$, and $1-\cos\vartheta\propto q^2$. The product is $q^4dq$, so take

$$\gamma(\omega)=2\lambda_A\left(\frac{\omega}{\theta_D}\right)^4,\qquad 2\int_0^{\theta_D}\frac{\gamma(\omega)}{\omega}d\omega=\lambda_A,$$

where the second relation fixes the prefactor. This assumes one sound velocity and a Debye wave vector below $2k_F$. In the same displaced distribution the momentum losses to different modes add. With $z=\omega/T$,

$$\frac1{\tau_A}=\int_0^{\theta_D}\frac{\pi\gamma(\omega)\,\omega/T}{\sinh^2(\omega/2T)}d\omega=8\pi\lambda_AT\left(\frac{T}{\theta_D}\right)^4\int_0^{\theta_D/T}\frac{z^5\,dz}{4\sinh^2(z/2)}.$$

This is the Bloch–Grüneisen law. At low temperature the upper limit may be taken to infinity. Expanding $1/[4\sinh^2(z/2)]=\sum_{k\ge1}ke^{-kz}$ gives $\sum_k120/k^5=120\,\zeta(5)$ for the integral, so $1/\tau_A\propto T^5$.

At high temperature $4\sinh^2(z/2)\approx z^2(1+z^2/12)$. The integrand is then $z^3-z^5/12$, and the integral is $(\theta_D/T)^4/4-(\theta_D/T)^6/72$. Therefore

$$\frac1{\tau_A}\approx2\pi\lambda_AT\left(1-\frac{\theta_D^2}{18T^2}\right),\qquad \frac{d}{dT}\frac1{\tau_A}\approx2\pi\lambda_A\left(1+\frac{\theta_D^2}{18T^2}\right).$$

Above the acoustic energy scale the acoustic slope falls slightly towards a constant. Acoustic phonons do produce upward curvature, but at lower temperatures, where they are themselves freezing out.

## (e) The sum of the two terms

**Question.** Take $n=0.02$ Å$^{-3}$, the free-electron mass, $\theta_D=0.02$ eV, $\theta=0.08$ eV, $\lambda_A=0.1$ and $\lambda_E=0.3$. These are round model parameters, not a fit to ReO3. Calculate the resistivity at $T=0.025$ eV, and decide which term makes the curve superlinear.

**Answer.** Restoring $\hbar$ and $e$, and measuring resistivity in units of $\hbar/e^2$ times length, one has

$$\rho=\frac{\hbar/\tau}{n\hbar^2/m},\qquad \frac{n\hbar^2}{m}=0.02\times7.62=0.1524\ \text{eV/Å}.$$

At $T=0.025$ eV, $x=0.08/0.05=1.6$ and $\sinh^2x=5.643$. The Einstein rate is

$$\frac{\hbar}{\tau_E}=\frac{\pi\times0.3\times0.08}{2}\times\frac{3.2}{5.643}=0.0214\ \text{eV}.$$

The acoustic integral gives $0.0152$ eV. The sum is $0.0365$ eV, and

$$\rho=\frac{0.0365}{0.1524}=0.240\ \text{Å},$$

which is about 10 μΩ cm at 290 K, since $\hbar/e^2$ times 1 Å is about 41 μΩ cm.

The temperature dependence is as follows, with $T$ in eV, $\rho$ in Å and slopes in Å/eV.

| $T$ | $\rho_A$ | $\rho_E$ | slope of $\rho_A$ | slope of $\rho$ |
|---|---|---|---|---|
| 0.010 | 0.033 | 0.003 | 4.70 | 6.56 |
| 0.015 | 0.056 | 0.026 | 4.46 | 11.98 |
| 0.020 | 0.078 | 0.075 | 4.33 | 16.17 |
| 0.025 | 0.099 | 0.140 | 4.26 | 18.13 |
| 0.030 | 0.121 | 0.212 | 4.22 | 18.79 |

Across this range the acoustic slope falls by about a tenth, while the total slope nearly triples. Since the acoustic term curves slightly downward here, the upward curvature comes from the Einstein term. This assignment relies on $\theta_D$ lying well below $\theta$. The acoustic slope peaks at $T\approx0.36\,\theta_D$, here 0.007 eV, so the acoustic modes are already close to their linear regime while the optical mode is still being excited. For $\theta_D$ closer to $\theta$ the total still curves upward in this range, but both terms then contribute to the curvature.

The logarithmic exponent of the total is 1.8 at 0.010 eV, 2.2 at 0.015 eV and 1.7 at 0.030 eV. A curve of this kind can look like a $T^2$ law over a limited range, although the model contains no electron–electron scattering. An exponent near 2 is therefore not sufficient evidence for such scattering.

The total slope peaks at 0.034 eV, or about 390 K. Its high-temperature limit is $2\pi(0.1+0.3)/0.1524=16.5$ Å/eV, which lies below the value at 0.030 eV. This is the approach from above found in parts (c) and (d). With these parameters the drift curve thus bends upward up to about 390 K (about 410 K in the full solution of part (f)). At higher temperatures it curves weakly downward, its slope falling from 18.9 Å/eV at the peak towards 16.5 Å/eV. It has not been compared with measured ReO3 data here. It does not determine the parameters of the real material, whose optical branches have several energies and whose conduction electron occupies Re $t_{2g}$–O $2p$ bands with several Fermi sheets, not one free-electron sphere; umklapp scattering is also left out. The model shows that a stiff optical mode can produce such a bend, not that it is the cause in ReO3.

## (f) How good is uniform drift?

**Question.** Show that the drift formula cannot underestimate the resistivity given by the linearised Boltzmann equation. For isotropic coupling to the Einstein mode alone, find the true low-temperature limit. Does the superlinear rise survive in the full solution?

**Answer.** Write the deviation from equilibrium as $\beta f_0(1-f_0)\phi_{\mathbf k}$. The linearised equation has the form $A\phi=b$, where $b$ is the field term. Let $P_{\mathbf{kk}'}\ge0$ be the equilibrium transition rate, symmetric by detailed balance. Up to a positive constant,

$$(\psi,A\phi)=\frac12\sum_{\mathbf{kk}'}P_{\mathbf{kk}'}(\psi_{\mathbf k}-\psi_{\mathbf k'})(\phi_{\mathbf k}-\phi_{\mathbf k'}).$$

This form is symmetric and non-negative, so the Cauchy–Schwarz inequality applies. For the drift function $\phi_0\propto\mathbf k\cdot\hat{\mathbf u}$,

$$(\phi_0,b)^2=(\phi_0,A\phi)^2\le(\phi_0,A\phi_0)(\phi,A\phi).$$

The true conductivity is proportional to $(b,\phi)=(\phi,A\phi)$. Force balance fixes the amplitude of $\phi_0$ by $(\phi_0,A\phi_0)=(\phi_0,b)$, which gives a conductivity proportional to $(\phi_0,b)^2/(\phi_0,A\phi_0)$ with the same constant. The drift conductivity is thus a lower bound, and the drift resistivity an upper bound. The argument also covers the sum of the two scattering mechanisms.

For isotropic $|g|^2$, electrons scattered into $\mathbf k$ arrive equally from all directions, and the current-carrying part of their distribution averages to zero. What remains is the coefficient of the deviation at $\mathbf k$ itself. Absorption and emission out of $\mathbf k$ contribute $n_B(1-f_+)+(n_B+1)(1-f_-)$, where $f_-=f_0(\varepsilon-\theta)$. The blocking of the reverse processes contributes $(n_B+1)f_++n_Bf_-$. Together,

$$\frac{1}{\tau(\varepsilon)}=2\pi\gamma\,[2n_B+1+f_0(\varepsilon+\theta)-f_0(\varepsilon-\theta)].$$

The conductivity is $(n/m)\int(-f_0')\tau(\varepsilon)\,d\varepsilon$, where $f_0'=df_0/d\varepsilon$. For $T\ll\theta$ and $|\varepsilon|$ of order $T$, we have $n_B\approx e^{-\theta/T}$, $f_0(\varepsilon+\theta)\approx e^{-(\theta+\varepsilon)/T}$ and $1-f_0(\varepsilon-\theta)\approx e^{-(\theta-\varepsilon)/T}$. The bracket becomes $e^{-\theta/T}[2+2\cosh(\varepsilon/T)]$, so

$$\frac1{\tau(\varepsilon)}\approx8\pi\gamma e^{-\theta/T}\cosh^2\frac{\varepsilon}{2T}.$$

With $-f_0'=1/[4T\cosh^2(\varepsilon/2T)]$ and $\int_{-\infty}^{\infty}\mathrm{sech}^4y\,dy=\int_{-1}^{1}(1-t^2)\,dt=4/3$, where $t=\tanh y$,

$$\int(-f_0')\tau\,d\varepsilon=\frac{e^{\theta/T}}{32\pi\gamma T}\cdot2T\cdot\frac43=\frac{e^{\theta/T}}{12\pi\gamma}.$$

The effective rate is $12\pi\gamma e^{-\theta/T}$. The drift formula gives $4\pi\gamma(\theta/T)e^{-\theta/T}$. The true result for the Einstein mode alone is therefore smaller by the factor $3T/\theta$. The exponential is right, but the prefactor is not. Electrons near the Fermi level live longest, and the true distribution lets them carry more of the current than uniform drift allows.

The full equation was also solved numerically for the model of part (e), with isotropic optical coupling and with the acoustic angular dependence for one electron per cell. Relative to the drift formula, the resistivity from the Einstein mode alone is lower by 63% at 0.010 eV and by 13% at 0.030 eV. For both mechanisms together the reductions are about 4.6%, 10.5% and 6% at 0.010, 0.020 and 0.030 eV. At the lowest of these temperatures the Einstein term supplies only about 7% of the drift total, so the reduction of the total stays small. About two thirds of it still comes with the Einstein term; the rest belongs to the acoustic term, which alone is lowered by 1.6%. The two errors do not simply add, because both mechanisms act on the same distribution.

The full resistivities at these three temperatures are 0.034, 0.137 and 0.313 Å. The second increment, 0.176 Å, exceeds the first, 0.103 Å, over an equal temperature step. The superlinear rise therefore survives without the drift approximation. The numerical output below gives the values in more detail.

## Table of computed values

```
MODEL (T means kB*T; rho in units of hbar/e^2)
electron density n = 0.02 1/angstrom^3
hbar^2/m = 7.6200 eV angstrom^2
theta_D = 0.02 eV, theta_E = 0.08 eV
lambda_A = 0.1, lambda_E = 0.3 (no unit)
RESISTIVITY, uniform drift, angstrom
T = 0.005 eV: acoustic 0.00950, Einstein 0.00000, total 0.00950
T = 0.010 eV: acoustic 0.03328, Einstein 0.00266, total 0.03594
T = 0.015 eV: acoustic 0.05612, Einstein 0.02573, total 0.08185
T = 0.020 eV: acoustic 0.07804, Einstein 0.07522, total 0.15326
T = 0.025 eV: acoustic 0.09949, Einstein 0.14027, total 0.23976
T = 0.030 eV: acoustic 0.12068, Einstein 0.21174, total 0.33243
SLOPE d rho/dT (angstrom/eV) and exponent d ln rho/d ln T
T = 0.010 eV: slope acoustic 4.702, total 6.563; exponent acoustic 1.413, total 1.826
T = 0.015 eV: slope acoustic 4.456, total 11.976; exponent acoustic 1.191, total 2.195
T = 0.020 eV: slope acoustic 4.327, total 16.172; exponent acoustic 1.109, total 2.110
T = 0.025 eV: slope acoustic 4.259, total 18.129; exponent acoustic 1.070, total 1.890
T = 0.030 eV: slope acoustic 4.220, total 18.794; exponent acoustic 1.049, total 1.696
WORKED POINT
T = 0.025 eV = 290.1 K
x = theta_E/(2T) = 1.600, sinh(x)^2 = 5.6433
Einstein hbar/tau = 0.02138 eV
acoustic hbar/tau = 0.01516 eV
total rho = 0.2398 angstrom = 9.85 microohm cm
END OF UPWARD CURVATURE
Einstein term: x = 1.1735, T/theta_E = 0.4261
total curve: T = 0.0337 eV = 391 K
FULL BOLTZMANN SOLUTION / UNIFORM-DRIFT FORMULA (no unit)
T = 0.010 eV: Einstein alone 0.374, total 0.954, full total rho 0.0343 angstrom
T = 0.020 eV: Einstein alone 0.698, total 0.895, full total rho 0.1372 angstrom
T = 0.030 eV: Einstein alone 0.873, total 0.941, full total rho 0.3127 angstrom
Einstein alone at T = theta_E/20: ratio 0.1500, 3T/theta_E = 0.1500
```
